# Byers–Yang periodicity and the persistent current of a clean ring

## Premises and conventions

We use SI units. The electron charge is $-e$ with $e>0$, and the flux quantum is $\Phi_0=h/e$. A ring of radius $R$ and circumference $L=2\pi R$ lies in the plane $z=0$, centred on the $z$ axis. The polar angle $\theta$ increases counterclockwise as seen from positive $z$. The enclosed magnetic flux $\Phi$ is positive for a field along $+z$, and the electric current is positive in the direction of increasing $\theta$. The reduced flux is $\phi=\Phi/\Phi_0$.

The derivation rests on four premises.

1. A fixed number $N$ of electrons move on the circle. They are spinless fermions with a parabolic dispersion of mass $m$, so there is no Zeeman term.
2. The flux is static and imposed from outside. The field produced by the ring's own current is not included.
3. The potential energy $V(\theta_1,\dots,\theta_N)$ is real, bounded, independent of the flux, $2\pi$-periodic in each angle and symmetric under exchange of electrons. It may contain both impurity potentials and interactions. A *clean ring* means $V=0$.
4. The electrons are in canonical equilibrium at temperature $T$. Results at $T=0$ are the limit $T\to0$ at fixed flux.

By Stokes' theorem, the line integral of the vector potential around the ring equals $\Phi$. We choose its tangential component to be uniform, $A_\theta=\Phi/L$. Any other choice with the same line integral differs from this one by the derivative of a single-valued function, which a gauge transformation removes. Since $eA_\theta=\hbar\phi/R$, the kinetic momentum of an electron is

$$
m\hat v=-\frac{i\hbar}{R}\frac{\partial}{\partial\theta}+eA_\theta=\frac{\hbar}{R}\left(-i\frac{\partial}{\partial\theta}+\phi\right).\tag{1}
$$

The Hamiltonian is therefore

$$
H(\phi)=\varepsilon\sum_{n=1}^{N}\left(-i\frac{\partial}{\partial\theta_n}+\phi\right)^2+V,\qquad \varepsilon=\frac{\hbar^2}{2mR^2}.\tag{2}
$$

It acts on antisymmetric wave functions $\Psi(\theta_1,\dots,\theta_N)$ that are $2\pi$-periodic in each angle. This space of functions is the same at every flux.

## Periodicity of the spectrum

For any real number $a$ and any differentiable function $\psi(\theta)$, the product rule gives

$$
\left(-i\frac{\partial}{\partial\theta}+\phi+a\right)e^{-ia\theta}\psi=e^{-ia\theta}\left(-i\frac{\partial}{\partial\theta}+\phi\right)\psi.\tag{3}
$$

A phase factor thus compensates a change of flux. The new function $e^{-ia\theta}\psi$ is multiplied by $e^{-2\pi ia}$ on going once around the ring, so it obeys the periodic boundary condition if and only if $a$ is an integer. Take $a=1$ and define

$$
U=\exp\left(-i\sum_{n=1}^N\theta_n\right).
$$

The operator $U$ is unitary and preserves periodicity in each angle. It preserves antisymmetry because it is symmetric in the angles, and it commutes with $V$ because both are multiplications by functions. Applying Eq. (3) twice for each electron gives

$$
H(\phi+1)=U\,H(\phi)\,U^{-1}.\tag{4}
$$

If $\Psi$ is an eigenfunction of $H(\phi)$, then $U\Psi$ is an eigenfunction of $H(\phi+1)$ with the same energy. The whole many-electron spectrum, including its degeneracies, has period $\Phi_0$ in the flux. This is the **Byers–Yang theorem**, and it holds for every $V$ allowed by premise 3.

The proof extends to a ring of finite cross-section with flux-independent walls, provided that the magnetic field vanishes throughout the region occupied by the electrons. There we may choose $\mathbf A=(\Phi/2\pi)\nabla\theta$, which has zero curl and circulation $\Phi$. The kinetic momentum becomes $\hbar(-i\nabla+\phi\nabla\theta)$, and the same operator $U$ raises $\phi$ by one.

A second symmetry follows from complex conjugation. It turns $-i\,\partial/\partial\theta_n+\phi$ into $-(-i\,\partial/\partial\theta_n-\phi)$ and leaves the real potential unchanged, so that $H(\phi)^*=H(-\phi)$. Hence $\Psi^*$ is an eigenfunction at flux $-\Phi$ with the energy that $\Psi$ has at flux $\Phi$.

The free energy $F=-\beta^{-1}\ln Z$, with $Z=\mathrm{Tr}\,e^{-\beta H}$ and $\beta=1/k_BT$, is determined by the spectrum. It inherits both symmetries:

$$
F(\Phi+\Phi_0)=F(\Phi),\qquad F(-\Phi)=F(\Phi).\tag{5}
$$

## The current as a flux derivative

In a stationary state the charge density is constant in time, so the continuity equation makes the current the same at every point of the ring. We may therefore calculate it as an average over the circumference. An electron of velocity $v$ contributes $-ev/L$ to this average, and the current operator is

$$
\hat I=-\frac{e}{L}\sum_n\hat v_n=-\frac{e\hbar}{2\pi mR^2}\sum_n\left(-i\frac{\partial}{\partial\theta_n}+\phi\right).
$$

Differentiating Eq. (2) with respect to $\Phi$ produces the same sum, with the coefficient $2\varepsilon/\Phi_0=e\hbar/(2\pi mR^2)$. Thus

$$
\hat I=-\frac{\partial H}{\partial\Phi}.\tag{6}
$$

To take the thermal average without assuming that $\hat I$ commutes with $H$, we use Duhamel's formula for the derivative of an operator exponential:

$$
\frac{\partial}{\partial\Phi}e^{-\beta H}=-\int_0^\beta d\tau\;e^{-(\beta-\tau)H}\,\frac{\partial H}{\partial\Phi}\,e^{-\tau H}.
$$

Under the trace, cyclic permutation joins the two exponentials and the integrand becomes independent of $\tau$. It follows that $\partial Z/\partial\Phi=\beta\,\mathrm{Tr}(e^{-\beta H}\hat I)$. Dividing by $\beta Z$ gives the equilibrium current,

$$
I=\frac{\mathrm{Tr}(e^{-\beta H}\hat I)}{Z}=-\left(\frac{\partial F}{\partial\Phi}\right)_{T,N}.\tag{7}
$$

The equilibrium density operator commutes with $H$, so this current is constant in time: it is a *persistent current*. By Eq. (5) it is odd in $\Phi$ and has period $\Phi_0$. Oddness gives $I(0)=0$, and the two properties together give $I(\Phi_0/2)=I(-\Phi_0/2)=-I(\Phi_0/2)$. The equilibrium current therefore vanishes at every integer and half-integer value of $\phi$.

## Levels of the clean ring

From here on $V=0$, and Eq. (2) is a sum of one-electron Hamiltonians. The periodic functions

$$
\psi_M(\theta)=\frac{e^{iM\theta}}{\sqrt{2\pi}},\qquad M=0,\pm1,\pm2,\dots,
$$

form a complete orthonormal set. On each of them $-i\,\partial/\partial\theta$ acts as the number $M$, so the one-electron energies are

$$
E_M=\frac{\hbar^2}{2mR^2}\left(M+\frac{\Phi}{\Phi_0}\right)^2=\varepsilon\,(M+\phi)^2.\tag{8}
$$

Each level is a parabola in the flux, centred at $\phi=-M$. The periodicity (4) takes the form $E_M(\phi+1)=E_{M+1}(\phi)$: adding a flux quantum relabels the levels and leaves the set of energies unchanged.

By Eq. (1), the state $\psi_M$ has the definite velocity $v_M=\hbar(M+\phi)/mR$. Its current is

$$
I_M=-\frac{ev_M}{L}=-\frac{2\varepsilon}{\Phi_0}(M+\phi)=-\frac{\partial E_M}{\partial\Phi}.\tag{9}
$$

The many-electron eigenstates are Slater determinants of $N$ different functions $\psi_M$. Their energies and currents are the sums of Eqs. (8) and (9) over the occupied levels.

## The ground state of $N$ electrons

The ground state fills the $N$ levels with the smallest $|M+\phi|$. To identify them, consider a block of $N$ consecutive integers,

$$
M=M_c+\nu,\qquad \nu=-\frac{N-1}{2},\,-\frac{N-3}{2},\,\dots,\,\frac{N-1}{2}.
$$

The centre $M_c$ is an integer for odd $N$ and half an odd integer for even $N$. In either case its allowed values are spaced by one, so we can choose it such that

$$
\delta=M_c+\phi,\qquad |\delta|\le\tfrac12.\tag{10}
$$

Inside the block, the largest value of $|M+\phi|=|\nu+\delta|$ is $(N-1)/2+|\delta|$. Outside it, the smallest value is $(N+1)/2-|\delta|$. The lowest empty level therefore lies above the highest occupied level by

$$
\Delta=\varepsilon\left[\left(\frac{N+1}{2}-|\delta|\right)^2-\left(\frac{N-1}{2}+|\delta|\right)^2\right]=N\varepsilon\,(1-2|\delta|).\tag{11}
$$

For $|\delta|<1/2$ this gap is positive, which proves that the block is the unique ground state. For $|\delta|=1/2$ the gap closes, and the two blocks with $\delta=\pm1/2$ are degenerate.

The offsets $\nu$ are symmetric about zero, so their sum vanishes. Writing $\nu=k-(N-1)/2$ with $k=0,\dots,N-1$, we find for the sum of their squares

$$
\sum_\nu\nu^2=\frac{(N-1)N(2N-1)}{6}-\frac{N(N-1)^2}{4}=\frac{N(N^2-1)}{12}.
$$

The ground-state energy is then

$$
E_{\mathrm g}=\varepsilon\sum_\nu(\nu+\delta)^2=\varepsilon\left[\frac{N(N^2-1)}{12}+N\delta^2\right].\tag{12}
$$

As $T\to0$ with $\Delta>0$, the Boltzmann weight concentrates on the ground state, and Eq. (7) becomes $I=-\partial E_{\mathrm g}/\partial\Phi$. Between level crossings $M_c$ is constant and $\partial\delta/\partial\Phi=1/\Phi_0$, so $I=-2N\varepsilon\delta/\Phi_0$.

We define the Fermi wave number by requiring that $N$ states, spaced by $2\pi/L$, fill an interval of length $2k_F$. With this convention,

$$
k_F=\frac{\pi N}{L}=\frac{N}{2R},\qquad v_F=\frac{\hbar k_F}{m},\qquad I_0\equiv\frac{ev_F}{L}=\frac{Ne\hbar}{4\pi mR^2}=\frac{N\varepsilon}{\Phi_0}.\tag{13}
$$

The current is thus $I=-2I_0\delta$. For odd $N$ and $|\phi|<1/2$, Eq. (10) selects $M_c=0$. For even $N$ and $0<\phi<1$, it selects $M_c=-1/2$. Hence

$$
I=\begin{cases}-2I_0\,\phi, & N\text{ odd},\quad -\tfrac12<\phi<\tfrac12,\\[4pt] I_0\,(1-2\phi), & N\text{ even},\quad 0<\phi<1,\end{cases}\tag{14}
$$

continued periodically in $\phi$.

Both functions are sawtooth waves of amplitude $I_0$. At a crossing, one electron moves from the level with $M+\phi=N/2$ to the level with $M+\phi=-N/2$. Its velocity changes from $v_F$ to $-v_F$, and the total current jumps from $-I_0$ to $+I_0$. At the crossing itself the two ground states have equal Boltzmann weights, so their currents cancel in the limit $T\to0$.

## Fourier series

An odd function of period one has a sine series,

$$
I(\phi)=\sum_{p=1}^{\infty}b_p\sin(2\pi p\phi),\qquad b_p=2\int_{-1/2}^{1/2}I(\phi)\sin(2\pi p\phi)\,d\phi.
$$

For odd $N$ we insert the first line of Eq. (14) and integrate by parts:

$$
b_p=-4I_0\left\{\left[-\frac{\phi\cos(2\pi p\phi)}{2\pi p}\right]_{-1/2}^{1/2}+\int_{-1/2}^{1/2}\frac{\cos(2\pi p\phi)}{2\pi p}\,d\phi\right\}.
$$

The remaining integral covers $p$ full periods of the cosine and vanishes. The boundary term equals $-(-1)^p/(2\pi p)$, so

$$
b_p=\frac{2I_0}{\pi p}(-1)^p\qquad(N\text{ odd}).
$$

The second line of Eq. (14) is the first with $\phi$ replaced by $\phi-1/2$. Since $\sin[2\pi p(\phi-1/2)]=(-1)^p\sin(2\pi p\phi)$, this shift cancels the alternating sign, and $b_p=2I_0/\pi p$ for even $N$. The factor $(-1)^{pN}$ equals $(-1)^p$ for odd $N$ and $1$ for even $N$, so both cases combine into

$$
\boxed{\,I(\Phi)=\sum_{p=1}^{\infty}\frac{2I_0}{\pi p}\,(-1)^{pN}\sin\!\left(2\pi p\,\frac{\Phi}{\Phi_0}\right),\qquad I_0=\frac{ev_F}{L}.\,}\tag{15}
$$

The sawtooth is piecewise smooth. By Dirichlet's theorem the series converges to it between the jumps, and to the midpoint value zero at each jump, which is the equilibrium current found there. Equation (15) therefore holds at every flux and for every $N\ge1$, under premises 1–4 with $V=0$ and $T=0$. Because $b_1\neq0$, the smallest period of this current is $\Phi_0$.

## Sign of the magnetic response

The current loop has the magnetic moment $\mu_z=\pi R^2I$. In a uniform field $B$ along $z$, the flux is $\Phi=\pi R^2B$. For odd $N$, Eqs. (13) and (14) give

$$
\mu_z=-\frac{Ne^2R^2}{4m}\,B\qquad\left(|\phi|<\tfrac12\right).\tag{16}
$$

The moment opposes the field, and the energy rises from its zero-flux value by $N\varepsilon\phi^2$. A ring with odd $N$ is **diamagnetic** near zero flux.

For even $N$, Eqs. (12) and (14) and the symmetry under $\phi\to-\phi$ give

$$
E_{\mathrm g}(\phi)-E_{\mathrm g}(0)=N\varepsilon\,(\phi^2-|\phi|),\qquad I=I_0\,(\operatorname{sgn}\phi-2\phi)\qquad(0<|\phi|<1).\tag{17}
$$

For $0<|\phi|<1/2$ the moment is parallel to the field, so a ring with even $N$ is **paramagnetic** near zero flux. The difference comes from the last electron. At zero flux the levels with $|M|\le N/2-1$ hold $N-1$ electrons whose currents cancel, and the remaining electron has the two degenerate levels $M=\pm N/2$ available. A small positive flux lowers the level $M=-N/2$, whose current tends to $+I_0$ as $\phi\to0^+$.

## Illustration: the circumference of a nanotube in an axial field

We model a short segment of a carbon nanotube as a cylindrical surface of zero thickness, with an assumed radius $R$ = 5 nm and hard walls at its ends, an assumed distance $w$ = 4 nm apart. It holds noninteracting spinless electrons in a parabolic band with an assumed mass $m$ = 0.1 $m_e$, where $m_e$ is the free-electron mass. We compare the assumed electron numbers $N$ = 7 and $N$ = 8. The results are those of this model and are not properties of a real nanotube.

A uniform axial field has the vector potential $A_\theta=Br/2$ at distance $r$ from the axis. On the wall this equals $BR/2=\Phi/L$, as in Eq. (1). The axial motion separates from the circular motion, and the levels are

$$
E_{M,q}=\varepsilon\,(M+\phi)^2+\frac{\pi^2\hbar^2q^2}{2mw^2},\qquad q=1,2,\dots,
$$

with $\varepsilon$ = 15.2 meV.

The occupied ring levels satisfy $|M+\phi|\le N/2$, so their circular kinetic energy is at most $\varepsilon N^2/4$. For the larger electron number this bound is 244 meV. It lies below the separation of the first two axial modes, $3\pi^2\hbar^2/2mw^2$ = 705 meV. All electrons therefore have $q=1$ in the ground state at every flux. The axial energy is then a constant, and Eq. (15) applies to the current around the circumference.

One flux quantum corresponds to the field $B_0=\Phi_0/\pi R^2$ = 52.7 T. At $B$ = 10 T the reduced flux is $\phi$ = 0.190, which lies between $0$ and $1/2$. Equations (10), (11), (13) and (14) give the following values, with the moment expressed in Bohr magnetons $\mu_B=e\hbar/2m_e$.

| Quantity | $N$ = 7 | $N$ = 8 |
|---|---|---|
| $v_F$ (m/s) | 8.10 × 10⁵ | 9.26 × 10⁵ |
| $I_0$ (μA) | 4.13 | 4.72 |
| $\delta$ | 0.190 | −0.310 |
| $\Delta$ (meV) | 66.2 | 46.3 |
| $I$ (μA) | −1.57 | 2.93 |
| $\mu_z/\mu_B$ | −13.3 | 24.8 |

At this field, adding one electron reverses the current and turns the moment from antiparallel to parallel to the field. When the field is raised to $B_0/2$ = 26.3 T, the current of the odd ring reaches $-I_0$ and jumps to $+I_0$, while that of the even ring passes continuously through zero. Both currents repeat with the field period $B_0$.